# Orthorhombic saddle and polarization rotation in a tetragonal quartic Landau model

## A case that separates

Consider a ferroelectric whose polarization lies in a plane, with energy density

$$F=\alpha(P_1^2+P_2^2)+\beta_{11}(P_1^4+6P_1^2P_2^2+P_2^4),\qquad \alpha<0,\ \beta_{11}>0. \tag{1}$$

The factor 6 makes the problem separable. Define $u=(P_1+P_2)/\sqrt2$ and $v=(P_1-P_2)/\sqrt2$. Then $u^2+v^2=P_1^2+P_2^2$. In the sum $(P_1+P_2)^4+(P_1-P_2)^4$ the odd terms cancel, leaving $2(P_1^4+6P_1^2P_2^2+P_2^4)$. Since this sum is also $4(u^4+v^4)$,

$$F=\left(\alpha u^2+2\beta_{11}u^4\right)+\left(\alpha v^2+2\beta_{11}v^4\right). \tag{2}$$

These are two independent double wells. Each has its minima at $u^2$ or $v^2=|\alpha|/(4\beta_{11})$, with depth $\alpha^2/(8\beta_{11})$. The four combined minima have $u=\pm v$, so the polarization lies along $\pm P_1$ or $\pm P_2$.

To go from the $+P_1$ well ($u=v>0$) to the $+P_2$ well ($u=-v>0$), only $v$ must change sign. The system climbs one double well, at a cost $\alpha^2/(8\beta_{11})$. At the top $v=0$, which means $P_1=P_2$: the polarization has rotated by 45°. A path through $P=0$ has $u=v=0$ at one instant, so it climbs both double wells together and costs $\alpha^2/(4\beta_{11})$. Rotation costs half as much.

For a general coupling between the components the energy does not separate in this way, and the factor one half changes. The questions are how it changes, whether it can reach one, and whether the third component opens a lower route.

## The model and its wells

For a cubic parent crystal the quartic energy is

$$F=\alpha\sum_iP_i^2+\beta_{11}\sum_iP_i^4+\beta_{12}\left(P_1^2P_2^2+P_2^2P_3^2+P_3^2P_1^2\right). \tag{3}$$

Here $F$ is measured from the state $P=0$, the polarization is uniform, and there is no electric field. The crystal is free of stress, and its strain is assumed to adjust at every value of $P$. For strain $\eta$ with elastic energy $\tfrac12\eta C\eta$ and coupling $-\eta g(P)$, where $g$ is quadratic in $P$, the minimum is at $\eta=C^{-1}g$ and contributes $-\tfrac12gC^{-1}g$. This is quartic in $P$, so it changes the values of $\beta_{11}$ and $\beta_{12}$ but not the form of (3). The coefficients used here already include this change.

Let

$$s=\sum_iP_i^2,\qquad Q=P_1^2P_2^2+P_2^2P_3^2+P_3^2P_1^2,\qquad \kappa=\beta_{12}-2\beta_{11}. \tag{4}$$

Squaring $s$ gives $s^2=\sum_iP_i^4+2Q$. Replacing $\sum_iP_i^4$ by $s^2-2Q$ in (3) yields

$$F=\alpha s+\beta_{11}s^2+\kappa Q. \tag{5}$$

The first two terms depend on the magnitude of $P$ alone. The direction enters through $\kappa Q$, so $\kappa$ measures the anisotropy. Take $\alpha<0$, $\beta_{11}>0$ and $\kappa>0$. Since $Q\ge0$, the energy is bounded below by $\alpha s+\beta_{11}s^2$, and it is lowest when $Q=0$, that is, when at most one component is nonzero. Minimizing over $s$ gives $\alpha+2\beta_{11}s=0$, hence

$$P_s^2=\frac{|\alpha|}{2\beta_{11}},\qquad F_T=-\frac{\alpha^2}{4\beta_{11}}. \tag{6}$$

These are the six tetragonal wells. The condition $\kappa>0$ is needed for their stability. The curvature for adding a small $P_2$ to the well along $P_1$ is

$$2\alpha+2\beta_{12}P_s^2=-2|\alpha|+\frac{\beta_{12}|\alpha|}{\beta_{11}}=\frac{\kappa|\alpha|}{\beta_{11}}, \tag{7}$$

which is negative when $\kappa<0$. The tetragonal range of the model is therefore $\beta_{12}>2\beta_{11}$.

## All stationary points

Differentiating (3) gives

$$\frac{\partial F}{\partial P_i}=2P_i\left[\alpha+2\beta_{11}P_i^2+\beta_{12}(s-P_i^2)\right]=0. \tag{8}$$

For each $i$, either $P_i=0$ or the bracket vanishes. The vanishing bracket can be written $\alpha+\beta_{12}s=\kappa P_i^2$. Its left side is the same for every $i$, so all nonzero components have equal squares. If $n$ components are nonzero, each with square $q_n$, then $s-P_i^2=(n-1)q_n$ and

$$q_n=\frac{|\alpha|}{2\beta_{11}+(n-1)\beta_{12}}. \tag{9}$$

The energy follows from the degrees of its terms. Write $F=F_2+F_4$ for the quadratic and quartic parts. At a stationary point $\sum_iP_i\,\partial F/\partial P_i=2F_2+4F_4=0$, so $F_4=-F_2/2$ and $F=F_2/2=\alpha nq_n/2$. Thus

$$F_n=-\frac{n\alpha^2}{2\left[2\beta_{11}+(n-1)\beta_{12}\right]}. \tag{10}$$

For $n=1$ this is $F_T$. For $n=2$ and $n=3$ it gives the orthorhombic and rhombohedral energies,

$$F_O=-\frac{\alpha^2}{2\beta_{11}+\beta_{12}},\qquad F_R=-\frac{3\alpha^2}{4(\beta_{11}+\beta_{12})}. \tag{11}$$

Counting signs and choices of axes gives 6 tetragonal, 12 orthorhombic and 8 rhombohedral points. With the origin there are 27.

## Which of them are saddles

The second derivatives are

$$H_{ii}=2\alpha+12\beta_{11}P_i^2+2\beta_{12}(s-P_i^2),\qquad H_{ij}=4\beta_{12}P_iP_j\quad(i\ne j). \tag{12}$$

Put $D=2\beta_{11}+\beta_{12}$. At the orthorhombic point $P_1=P_2=\sqrt q$, $P_3=0$, equation (9) gives $q=|\alpha|/D$, so $2\alpha=-2Dq=-4\beta_{11}q-2\beta_{12}q$. Inserting this in (12),

$$\begin{aligned}
H_{11}=H_{22}&=(-4\beta_{11}-2\beta_{12}+12\beta_{11}+2\beta_{12})q=8\beta_{11}q,\\
H_{12}&=4\beta_{12}q,\\
H_{33}&=(-4\beta_{11}-2\beta_{12}+4\beta_{12})q=2\kappa q,
\end{aligned} \tag{13}$$

and $H_{13}=H_{23}=0$. The in-plane eigenvectors are $(1,1)$ and $(1,-1)$, with eigenvalues $H_{11}\pm H_{12}$. The three curvatures are

$$\lambda_{\rm radial}=4|\alpha|,\qquad \lambda_{\rm rot}=-\frac{4\kappa|\alpha|}{D},\qquad \lambda_{\rm out}=\frac{2\kappa|\alpha|}{D}. \tag{14}$$

One is negative, and it belongs to rotation towards the two neighbouring wells. The orthorhombic point is therefore a saddle of the kind that can form the top of a lowest path.

At $P=0$ all three curvatures equal $2\alpha<0$. The origin is a local maximum, so a path whose highest point is the origin can lower its top by going around it.

At the rhombohedral point $q=|\alpha|/[2(\beta_{11}+\beta_{12})]$, so $2\alpha=-4(\beta_{11}+\beta_{12})q$. Then $H_{ii}=8\beta_{11}q$ and $H_{ij}=4\beta_{12}q$ for equal signs of the components. The two directions perpendicular to $P$ have curvature $H_{ii}-H_{ij}=-4\kappa q$. Both are negative, so this point is a hilltop with respect to rotation. It also lies above the orthorhombic one:

$$F_R-F_O=\alpha^2\,\frac{4(\beta_{11}+\beta_{12})-3D}{4D(\beta_{11}+\beta_{12})}=\frac{\alpha^2\kappa}{4D(\beta_{11}+\beta_{12})}>0. \tag{15}$$

## The relaxed rotation

Let the polarization turn in the plane, $P_1=\sqrt s\cos\varphi$ and $P_2=\sqrt s\sin\varphi$, and let its magnitude adjust at each angle. Then $Q=s^2\cos^2\varphi\sin^2\varphi=\tfrac14s^2\sin^22\varphi$, and (5) becomes

$$F=\alpha s+\tfrac14\left(4\beta_{11}+\kappa\sin^22\varphi\right)s^2. \tag{16}$$

Setting the derivative with respect to $s$ to zero gives

$$s(\varphi)=\frac{2|\alpha|}{4\beta_{11}+\kappa\sin^22\varphi},\qquad F_{\min}(\varphi)=-\frac{\alpha^2}{4\beta_{11}+\kappa\sin^22\varphi}. \tag{17}$$

The energy rises from $F_T$ at $\varphi=0$ to its top at 45°, where the denominator is $4\beta_{11}+\kappa=D$ and $F_{\min}=F_O$. It then falls to the next well. This curve need not be a path of steepest descent; what matters for the barrier is that it joins the wells and never exceeds $F_O$.

## No path has a lower top

The curve (17) shows that $F_O$ is sufficient. To show that it is also necessary, take any continuous path from the well $(P_s,0,0)$ to any other well and follow the quantity

$$h=P_1-\max(|P_2|,|P_3|). \tag{18}$$

At the start $h=P_s$. At each of the other five wells $h=-P_s$. By continuity $h=0$ somewhere on the path, and at that point the two largest of the squares $P_i^2$ are equal. Call their common value $x$ and the remaining square $z$, with $0\le z\le x$. Then $s=2x+z$, so $x=(s-z)/2$ and $z\le s/3$. Therefore

$$\begin{aligned}
Q=x^2+2xz&=\tfrac14(s-z)^2+(s-z)z\\
&=\tfrac14\left[s^2+z(2s-3z)\right]\ \ge\ \tfrac14s^2,
\end{aligned} \tag{19}$$

because $3z\le s$ makes $2s-3z\ge s\ge0$. Inserting this bound in (5), with $\kappa>0$ and $\beta_{11}+\kappa/4=D/4$, and completing the square,

$$F\ \ge\ -|\alpha|s+\frac D4s^2=\frac D4\left(s-\frac{2|\alpha|}{D}\right)^2-\frac{\alpha^2}{D}\ \ge\ F_O. \tag{20}$$

Every path between two different wells thus reaches at least $F_O$, including paths that use the third component. Equality requires $z=0$ and $s=2|\alpha|/D$, which is an orthorhombic point. The saddle energy is the lowest possible top of a path.

The argument did not require the final well to be a neighbour, so it also covers reversal from $+P_1$ to $-P_1$. Two successive quarter turns, with a stop in the well along $P_2$, reach $F_O$ twice and never exceed it. In this model a 180° reversal therefore has the same uniform barrier as a 90° switch.

## The comparison with $P=0$

The rotation barrier, measured from the well, is

$$\Delta F_{\rm rot}=F_O-F_T=\alpha^2\left(\frac1{4\beta_{11}}-\frac1D\right)=\frac{\alpha^2(\beta_{12}-2\beta_{11})}{4\beta_{11}(2\beta_{11}+\beta_{12})}, \tag{21}$$

where $D-4\beta_{11}=\kappa$ was used. A path through $P=0$ must reach $F=0$. It need not go higher: if the polarization shrinks along one axis and regrows along another, then $F=\beta_{11}s(s-2P_s^2)\le0$ for $0\le s\le P_s^2$. Its cost is therefore

$$\Delta F_0=-F_T=\frac{\alpha^2}{4\beta_{11}}. \tag{22}$$

The ratio of the two costs is

$$\rho=\frac{\Delta F_{\rm rot}}{\Delta F_0}=\frac{\beta_{12}-2\beta_{11}}{\beta_{12}+2\beta_{11}}<1. \tag{23}$$

No condition is needed beyond those that make the wells tetragonal: throughout the range $\beta_{12}>2\beta_{11}$, rotation costs less than passing through $P=0$. For $\beta_{12}=6\beta_{11}$ the ratio is $4/8$, the one half found in the separable case.

The energy saved is $\Delta F_0-\Delta F_{\rm rot}=\alpha^2/D=-F_O$. This is the energy gain that the crystal still has at the saddle because it remains polar there. The squared magnitude at the saddle is $P_O^2=2q=2|\alpha|/D$, so

$$\frac{P_O^2}{P_s^2}=\frac{4\beta_{11}}{D}=1-\rho. \tag{24}$$

The more expensive the rotation is relative to $\Delta F_0$, the more the polarization shrinks on the way.

Two limits show the range. As $\beta_{12}\to2\beta_{11}$, the anisotropy $\kappa$ vanishes and (21) tends to $\alpha^2\kappa/(16\beta_{11}^2)$. Rotation becomes free, and the transverse curvature (7) of the well vanishes with it. As $\beta_{12}\to\infty$ at fixed $\alpha$ and $\beta_{11}$, the ratio approaches one from below. The saddle moves towards the origin, since $q=|\alpha|/D\to0$, but for any finite $\beta_{12}$ it stays distinct from the origin and below it in energy.

The coefficient $\alpha$ cancels in $\rho$. If the temperature enters through $\alpha$ alone, both barriers scale as $\alpha^2$ on approaching the transition and their ratio does not change. This is a property of the quartic model, whose transition is continuous; it is lost once sixth-order terms matter.

## Rotation at fixed magnitude

A condition of the kind "rotation is cheaper when…" does arise if the magnitude is held at $P_s$, as in a description by a polarization vector of fixed length. With $s=P_s^2$, equation (5) gives $F-F_T=\kappa Q$. On an in-plane rotation $Q$ is largest at 45°, where it equals $P_s^4/4$. By (19), no other path at this magnitude has a lower top. The barrier is

$$\Delta F_{\rm fix}=\frac{\kappa P_s^4}{4}=\frac{\alpha^2\kappa}{16\beta_{11}^2},\qquad r=\frac{\Delta F_{\rm fix}}{\Delta F_0}=\frac{\kappa}{4\beta_{11}}. \tag{25}$$

This ratio exceeds one when $\beta_{12}>6\beta_{11}$. A rigid rotation then costs more than the loss of all polarization. The relaxed ratio is related to it by

$$\rho=\frac{\kappa}{4\beta_{11}+\kappa}=\frac{r}{1+r}. \tag{26}$$

For small $r$ the two agree to leading order, and the fixed-length description is adequate. For large $r$ the rigid barrier grows without limit while the relaxed one stays below $\Delta F_0$. The difference comes from the shrinking of $P$ described by (24).

## Numbers

Take round model parameters, not assigned to any material: $\alpha=-50$ MJ m/C², $\beta_{11}=250$ MJ m⁵/C⁴ and $\beta_{12}=1000$ MJ m⁵/C⁴. Then $\kappa=1000-500=500$ and $D=500+1000=1500$, both in MJ m⁵/C⁴.

The well has $P_s^2=50/500=0.1$ C²/m⁴, so $P_s=0.316$ C/m². At the saddle each of the two components is $\sqrt{50/1500}=0.183$ C/m², and the magnitude is $P_O=0.258$ C/m². The polarization has shrunk to 0.816 of its well value, which is $\sqrt{1-1/3}$ as (24) requires. The energies are

$$F_T=-\frac{2500}{1000}=-2.50,\quad F_O=-\frac{2500}{1500}=-1.67,\quad F_R=-\frac{7500}{5000}=-1.50\ \ \text{MJ/m}^3. \tag{27}$$

The rotation barrier is 0.833 MJ/m³, or 5.20 meV/nm³. The cost of $P=0$ is 2.50 MJ/m³, or 15.6 meV/nm³. Their ratio is $500/1500=1/3$. At fixed magnitude the barrier is $500\times0.01/4=1.25$ MJ/m³, half the cost of $P=0$, so here even a rigid rotation is the cheaper route.

The saddle curvatures (14) are 200 MJ m/C² for a change of magnitude, $-66.7$ MJ m/C² for in-plane rotation and 33.3 MJ m/C² out of the plane. The last is half the size of the second and opposite in sign, as (14) gives for any $\kappa$. At the origin the curvature is $-100$ MJ m/C² in every direction.

Now double the coupling to $\beta_{12}=2000$ MJ m⁵/C⁴, which is $8\beta_{11}$. The wells do not change, because (6) does not contain $\beta_{12}$. With $D=2500$ and $\kappa=1500$ MJ m⁵/C⁴, the saddle magnitude falls to $\sqrt{100/2500}=0.200$ C/m² and the relaxed barrier rises to 1.50 MJ/m³, a ratio of 0.6. The fixed-magnitude barrier is 3.75 MJ/m³, a ratio of 1.5. Relaxed rotation still costs less than $P=0$, while rigid rotation costs more.

The bound (20) was also tested without assuming a path. On a three-dimensional grid of polarizations, the energy level was found at which two wells first become connected. For $\beta_{12}/\beta_{11}=2.5$, 4, 8 and 30, the barriers in units of $\Delta F_0$ agree with (23) within the tolerance of 0.005 allowed for the grid spacing of $0.025\,P_s$, for both 90° and 180° switching. The values are listed in the numerical output.

## Where the conclusion changes

Equations (21) to (23) use the equivalence of the three axes; the preference for rotation needs less than that. Suppose that an added anisotropy gives $P_2$ and $P_3$ a quadratic coefficient $\alpha'$ different from the coefficient $\alpha<0$ of $P_1$, and consider reversal from $+P_1$ to $-P_1$. Every such path crosses the plane $P_1=0$, on which

$$F=\alpha'(P_2^2+P_3^2)+\beta_{11}(P_2^2+P_3^2)^2+\kappa P_2^2P_3^2. \tag{28}$$

If $\alpha'\ge0$, this is nowhere negative and vanishes at the origin alone. The straight path through $P=0$ then has the lowest possible top. If $\alpha'<0$, the origin has three negative curvatures, and a small detour through $P_2$ lowers the top of the path. As long as $\pm P_1$ remain wells, which requires $\alpha'+\beta_{12}P_s^2>0$, the competition for reversal is thus decided by the sign of $\alpha'$. The cubic model has $\alpha'=\alpha<0$, which places it on the side of rotation.

Other changes require a new calculation. An electric field $E$ adds $-E\cdot P$ to the energy, so the six wells no longer all have the same energy. If the strain is clamped during switching, it cannot follow $P$, and the stress-free coefficients no longer apply. Sixth-order terms, needed when $\beta_{11}<0$, allow polar wells to coexist with $\alpha>0$; the origin is then a local minimum, and the argument based on its negative curvatures fails. This is the case of the common tetragonal perovskites PbTiO₃ and BaTiO₃, whose transitions are of first order and whose stress-free $\beta_{11}$ is negative. For them (21) to (24) do not apply even when $\alpha<0$: the ratio of the barriers changes with temperature and rises towards one near the transition, and close to a tetragonal–orthorhombic transition the orthorhombic point can itself be a local minimum instead of the pass.

Finally, (21) is an energy per unit volume for a polarization that stays uniform. For a region of volume $V$ switching as a unit it gives $V\Delta F_{\rm rot}$, without the energy of the region's boundary or of any depolarizing field. Switching by nucleation and motion of domain walls involves gradient energy, which (3) does not contain, so the barrier found here does not determine a coercive field.

## Computed values

```
alpha = -50.0 MJ m/C^2
beta11 = 250.0 MJ m^5/C^4
beta12 = 1000.0 MJ m^5/C^4
kappa = beta12 - 2 beta11 = 500.0 MJ m^5/C^4
stationary points with 0,1,2,3 negative curvatures: [6, 12, 8, 1]
well polarization P_s = 0.3162 C/m^2
saddle polarization P_O = 0.2582 C/m^2
saddle component P1 = P2 = 0.1826 C/m^2
P_O/P_s = 0.8165
tetragonal energy F_T = -2.5000 MJ/m^3
orthorhombic energy F_O = -1.6667 MJ/m^3
rhombohedral energy F_R = -1.5000 MJ/m^3
saddle curvature, in-plane rotation = -66.67 MJ m/C^2
saddle curvature, out of plane = 33.33 MJ m/C^2
saddle curvature, radial = 200.00 MJ m/C^2
curvature at P=0, all directions = -100.00 MJ m/C^2
relaxed energy at 0 deg = -2.5000 MJ/m^3
relaxed energy at 15 deg = -2.2222 MJ/m^3
relaxed energy at 30 deg = -1.8182 MJ/m^3
relaxed energy at 45 deg = -1.6667 MJ/m^3
rotation barrier = 0.8333 MJ/m^3 = 5.201 meV/nm^3
cost of P=0 = 2.5000 MJ/m^3 = 15.604 meV/nm^3
ratio rotation/(P=0) = 0.3333
fixed-magnitude rotation barrier = 1.2500 MJ/m^3
fixed-magnitude ratio = 0.5000
fixed-magnitude threshold beta12/beta11 = 6.0000
beta12/beta11, ratio: formula, grid 90 deg, grid 180 deg
  2.5  0.1111  0.1111  0.1111
  4.0  0.3333  0.3334  0.3334
  8.0  0.6000  0.6000  0.6000
  30.0  0.8750  0.8750  0.8750
second case beta12 = 2000.0 MJ m^5/C^4
second case saddle polarization = 0.2000 C/m^2
second case relaxed barrier = 1.5000 MJ/m^3
second case relaxed ratio = 0.6000
second case fixed-magnitude barrier = 3.7500 MJ/m^3
second case fixed-magnitude ratio = 1.5000
```
